# Valley-dependent hopping phases of twisted WSe2 in a displacement field: verification in Python

```python
"""
Result under test: the top valence band of one valley of twisted WSe2 projects
onto one orbital per MM site of a triangular lattice.  Its nearest-neighbour
hopping |t| exp(i phi) has phi = 180 deg without an interlayer energy
difference U and tends to 120 deg at large positive U, where layer + holds the band.
A closed form from a few plane waves at three momenta follows this evolution.

Symbols: V, psi  strength and phase of the moire potential; w  tunnelling;
U  energy of layer + minus that of layer -; q  the three tunnelling momenta;
b1, b2  moire reciprocal vectors; fractions f give k = f1 b1 + f2 b2;
t(R) = <W_R|H|W_0>; tau  hopping combination from three band energies.
Energies are in meV, lengths in nm.  Momentum is measured from gamma.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

# Rough, rounded model parameters
lattice = 0.33
twist = np.deg2rad(4.0)
mass = 0.45
V0, PSI0, W0 = 4.0, np.deg2rad(6.0), 18.0
layer_distance, eps_layer = 0.7, 7.0
kin = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e21
moire = lattice / (2 * np.sin(twist / 2))
kappa = 4 * np.pi / (3 * moire)
Q0 = kappa * np.array([[0, -1], [np.sqrt(3) / 2, 0.5],
                       [-np.sqrt(3) / 2, 0.5]])
cell_area = np.sqrt(3) / 2 * moire**2

# Plane waves and k mesh
waves = np.array([(i, j) for i in range(-3, 4) for j in range(-3, 4)
                  if i * i + j * j + i * j <= 9])
nw = len(waves)
NK = 12
steps = np.arange(-NK // 2, NK // 2)
mesh_int = np.array([(i, j) for i in steps for j in steps])
mesh = mesh_int / NK
difference = waves[:, None, :] - waves[None, :, :]
star = [(1, 0), (-1, 1), (0, -1)]


def connects(g):
    return np.all(difference == np.array(g), axis=2).astype(float)


def reciprocal(q):
    return np.array([q[1] - q[0], q[2] - q[0]])


def hamiltonian(f, U, V=V0, psi=PSI0, w=W0, q=Q0):
    f = np.atleast_2d(f)
    static = np.zeros((2 * nw, 2 * nw), complex)
    for layer, sign in ((0, 1), (1, -1)):
        part = slice(layer * nw, (layer + 1) * nw)
        for g in star:
            hop = V * np.exp(1j * sign * psi) * connects(g)
            static[part, part] += hop + hop.conj().T
        static[part, part] += sign * U / 2 * np.eye(nw)
    tunnel = w * (connects((0, 0)) + connects((-1, 0)) + connects((0, -1)))
    static[:nw, nw:] = tunnel
    static[nw:, :nw] = tunnel.T
    p = (f[:, None, :] + waves[None, :, :]) @ reciprocal(q)
    p = np.concatenate([p + q[1], p - q[2]], axis=1)
    h = np.repeat(static[None], len(f), axis=0)
    idx = np.arange(2 * nw)
    h[:, idx, idx] -= kin * np.sum(p**2, axis=2)
    return h, p


def top_energy(f, U, **par):
    return np.linalg.eigvalsh(hamiltonian(f, U, **par)[0])[:, -1]


def hopping(energy, R):
    return np.mean(energy * np.exp(2j * np.pi * (mesh @ np.array(R))))


def degrees(z):
    return np.rad2deg(np.angle(z)) % 360


def solve(U, **par):
    h, p = hamiltonian(mesh, U, **par)
    e, v = np.linalg.eigh(h)
    vec = v[:, :, -1]
    trial = np.exp(-0.5 * np.sum(p**2, axis=2) * 1.0**2)
    trial /= np.linalg.norm(trial, axis=1)[:, None]
    overlap = np.sum(trial * vec, axis=1)
    return e[:, -1], e[:, -1] - e[:, -2], vec, overlap


def chern(vec):
    grid = np.zeros((NK, NK, 2, 9, 9), complex)
    grid[:, :, :, waves[:, 0] + 4, waves[:, 1] + 4] = vec.reshape(
        NK, NK, 2, nw)
    links = []
    for axis in (0, 1):
        nxt = np.roll(grid, -1, axis=axis)
        edge = [slice(None)] * 5
        edge[axis] = NK - 1
        edge = tuple(edge)
        nxt[edge] = np.roll(nxt[edge], -1, axis=2 + axis)
        links.append(np.sum(grid.conj() * nxt, axis=(2, 3, 4)))
    a, b = links
    loop = a * np.roll(b, -1, 0) * np.roll(a, -1, 1).conj() * b.conj()
    return int(round(np.sum(np.angle(loop)) / (2 * np.pi)))


def combine(e_gamma, e_plus, e_minus):
    z = np.exp(2j * np.pi / 3)
    return (e_gamma + e_plus * z + e_minus * z.conjugate()) / 9


K = kin * kappa**2
half = (K - 2 * V0 * np.cos(PSI0)) / 2


def few_wave(U):
    plus = -half + np.sqrt((half + U / 2)**2 + 3 * W0**2)
    minus = -half + np.sqrt((half - U / 2)**2 + 3 * W0**2)
    gamma = -2 * half + np.sqrt(4 * W0**2 + U**2 / 4)
    return gamma, plus, minus


corners = np.array([[0, 0], [1, 1], [-1, -1]]) / 3


def full_tau(U):
    return combine(*top_energy(corners, U))


def polarization(vec):
    weight = np.abs(vec)**2
    return np.mean(weight[:, :nw].sum(1) - weight[:, nw:].sum(1))


print(f"twist {np.rad2deg(twist):.1f} deg, lattice {lattice:.2f} nm, "
      f"mass {mass:.2f} m_e")
print(f"V {V0:.1f} meV, psi {np.rad2deg(PSI0):.1f} deg, w {W0:.1f} meV")
print(f"moire period {moire:.3f} nm, cell area {cell_area:.2f} nm^2")
print(f"hbar^2/2m {kin:.2f} meV nm^2, |kappa| {kappa:.4f} 1/nm")
print(f"K {K:.2f} meV, h {half:.2f} meV")
print(f"layer distance {layer_distance:.2f} nm, "
      f"layer permittivity {eps_layer:.1f}")

# Positivity of the top state when psi = 0
for U in (0.0, 60.0):
    _, gap, vec, overlap = solve(U, psi=0.0)
    fixed = vec * (overlap.conj() / np.abs(overlap))[:, None]
    assert fixed.real.min() > -1e-9 and np.abs(fixed.imag).max() < 1e-9
    assert gap.min() > 1

# Evolution with interlayer energy difference
print("U meV | D/eps0 V/nm | |t| meV | phi deg | tau phase full, few deg"
      " | gap meV | P | overlap")
for U in (0, 10, 20, 30, 40, 60, 90, 120, 240):
    energy, gap, vec, overlap = solve(U)
    t1 = hopping(energy, (1, 0))
    for R in ((0, 1), (-1, -1)):
        assert abs(hopping(energy, R) - t1) < 0.01
    exact, few = full_tau(U), combine(*few_wave(U))
    assert abs(np.rad2deg(np.angle(few / exact))) < 3
    assert abs(abs(few / exact) - 1) < 0.1
    assert gap.min() > 1 and np.abs(overlap).min() > 0.3
    assert chern(vec) == 0
    if U == 0:
        assert abs(degrees(t1) - 180) < 0.01
        zero_energy = energy
    if U == 240:
        assert abs(degrees(t1) - 120) < 4
    print(f"{U:4d} | {U*1e-3*eps_layer/layer_distance:.2f} | {abs(t1):.3f}"
          f" | {degrees(t1):.2f} | {degrees(exact):.2f}, {degrees(few):.2f}"
          f" | {gap.min():.2f} | {polarization(vec):.3f}"
          f" | {np.abs(overlap).min():.3f}")

width = np.ptp(zero_energy)
e_few = few_wave(0.0)
e_full = top_energy(corners, 0.0)
print(f"U=0 energies at gamma, kappa: full {e_full[0]:.2f}, "
      f"{e_full[1]:.2f} meV; few-wave {e_few[0]:.2f}, {e_few[1]:.2f} meV")
print(f"U=0 bandwidth on mesh {width:.2f} meV")

# Reversal of U and the initial slope
reverse = hopping(top_energy(mesh, -30.0), (1, 0))
forward = hopping(top_energy(mesh, 30.0), (1, 0))
assert abs(reverse - forward.conjugate()) < 0.01
root = np.sqrt(half**2 + 3 * W0**2)
slope = np.rad2deg(np.sqrt(3) * half / (2 * root * (half + root - 2 * W0)))
slope_full = 180 - degrees(full_tau(1.0))
slope_t = 180 - degrees(hopping(top_energy(mesh, 1.0), (1, 0)))
assert abs(slope / slope_full - 1) < 0.1
print(f"initial fall of tau phase: formula {slope:.3f}, full "
      f"{slope_full:.3f} deg/meV; of phi {slope_t:.3f} deg/meV")

# Midpoint of the phase evolution
mid = brentq(lambda u: degrees(hopping(top_energy(mesh, u), (1, 0))) - 150,
             10, 90, xtol=1e-3)
mid_few = brentq(lambda u: degrees(combine(*few_wave(u))) - 150, 10, 90)
energy, gap, vec, overlap = solve(mid)
t1 = hopping(energy, (1, 0))
t2 = hopping(energy, (1, -1))
t3 = hopping(energy, (2, 0))
P = polarization(vec)
derivative = np.mean(top_energy(mesh, mid + 1)
                     - top_energy(mesh, mid - 1)) / 2
assert abs(derivative - P / 2) < 1e-3
field = mid * 1e-3 * eps_layer / layer_distance
print(f"phi=150 deg at U {mid:.2f} meV (few-wave tau: {mid_few:.2f} meV)")
print(f"unscreened D/eps0 there {field:.3f} V/nm = {field*10:.2f} MV/cm")
print(f"there |t(a)| {abs(t1):.3f}, |t(sqrt3 a)| {abs(t2):.3f}, "
      f"|t(2a)| {abs(t3):.3f} meV")
print(f"there phase t(2a) {degrees(t3):.2f} deg, "
      f"flux 3phi {3*degrees(t1):.1f} deg, P {P:.3f}")

# Real-space Wannier orbital and its hopping integrals
PER = 10
M = NK * PER
coef = np.zeros((2, M, M), complex)
fixed = vec * (overlap.conj() / np.abs(overlap))[:, None] / NK
for layer in (0, 1):
    m = mesh_int[:, None, :] + NK * waves[None, :, :]
    coef[layer, m[..., 0] % M, m[..., 1] % M] = \
        fixed[:, layer * nw:(layer + 1) * nw]
orbital = np.fft.ifft2(coef, axes=(1, 2)) * M**2
freq = np.fft.fftfreq(M) * M / NK
F1, F2 = np.meshgrid(freq, freq, indexing="ij")
B = reciprocal(Q0)
momentum = F1[..., None] * B[0] + F2[..., None] * B[1]
x = np.arange(M) / PER
X1, X2 = np.meshgrid(x, x, indexing="ij")
acted = np.zeros_like(orbital)
for layer, sign, shift in ((0, 1, Q0[1]), (1, -1, -Q0[2])):
    kinetic = -kin * np.sum((momentum + shift)**2, axis=2)
    acted[layer] = np.fft.ifft2(kinetic * coef[layer]) * M**2
    potential = sum(2 * V0 * np.cos(2 * np.pi * (g[0] * X1 + g[1] * X2)
                                    + sign * PSI0) for g in star)
    acted[layer] += (potential + sign * mid / 2) * orbital[layer]
tunnel_r = W0 * (1 + np.exp(-2j * np.pi * X1) + np.exp(-2j * np.pi * X2))
acted[0] += tunnel_r * orbital[1]
acted[1] += tunnel_r.conj() * orbital[0]
moved = np.roll(orbital, PER, axis=1)
t_real = np.sum(moved.conj() * acted) / M**2
assert abs(t_real - t1) < 1e-6
assert abs(np.sum(moved.conj() * orbital)) / M**2 < 1e-9
density = np.sum(np.abs(orbital)**2, axis=0) / M**2
assert abs(density.sum() - 1) < 1e-9
A = 2 * np.pi * np.linalg.inv(B).T
C1 = (X1 + NK / 2) % NK - NK / 2
C2 = (X2 + NK / 2) % NK - NK / 2
position = C1[..., None] * A[0] + C2[..., None] * A[1]
centre = np.sum(density[..., None] * position, axis=(0, 1))
radius = np.sqrt(np.sum(density * np.sum(position**2, axis=2)))
assert np.linalg.norm(centre) < 0.1
print(f"real-space t(a): {abs(t_real):.3f} meV, {degrees(t_real):.2f} deg")
print(f"orbital: distance of centre from MM {np.linalg.norm(centre):.4f} nm,"
      f" rms radius {radius:.3f} nm")

# A parameter set for which the single-orbital projection fails
Vc, psic, wc = 20.0, np.deg2rad(108), 24.0
_, gap_c, vec_c, over_c = solve(0.0, V=Vc, psi=psic, w=wc)
gamma_index = int(np.argmin(np.sum(mesh_int**2, axis=1)))
chern_c = chern(vec_c)
assert chern_c != 0 and abs(over_c[gamma_index]) < 1e-3
print(f"counterexample V {Vc:.0f} meV, psi {np.rad2deg(psic):.0f} deg, "
      f"w {wc:.0f} meV: Chern {chern_c}, gap {gap_c.min():.2f} meV")
print(f"counterexample trial overlap at gamma {abs(over_c[gamma_index]):.1e}")

# Sizes of neglected effects, with rough material inputs
e2_eps0 = sc.e / sc.epsilon_0 * 1e12
screen = e2_eps0 * P * layer_distance / (2 * eps_layer * cell_area)
field_holes = (mid + screen) * 1e-3 * eps_layer / layer_distance
eps_coulomb = 5.0
coulomb = e2_eps0 / (4 * np.pi * eps_coulomb * moire)
print(f"one hole per cell, all in one valley: density {1e14/cell_area:.2e} cm^-2, "
      f"screening of U {screen:.1f} meV")
print(f"D/eps0 for phi=150 deg with that screening {field_holes:.3f} V/nm"
      f" = {field_holes*10:.2f} MV/cm")
print(f"Coulomb energy at one period, permittivity {eps_coulomb:.0f}: "
      f"{coulomb:.1f} meV")
strain, poisson = 0.003, 0.2
valley = np.column_stack([Q0[:, 1], -Q0[:, 0]]) / (2 * np.sin(twist / 2))
q_strained = Q0 + valley @ np.diag([strain, -poisson * strain])
e_strained = top_energy(mesh, mid, q=q_strained)
bonds = [hopping(e_strained, R) for R in ((1, 0), (0, 1), (-1, -1))]
print(f"heterostrain {100*strain:.1f} %, Poisson ratio {poisson:.1f}: |t| "
      + ", ".join(f"{abs(z):.2f}" for z in bonds) + " meV")
print("heterostrain: phi " + ", ".join(f"{degrees(z):.1f}" for z in bonds)
      + " deg")
band_gap = 1700.0
print(f"leading nonparabolic change of energy K, gap {band_gap/1000:.1f} eV: "
      f"{K**2/band_gap:.2f} meV")
kb = sc.k / sc.e * 1e3
print(f"thermal energy: {4*kb:.3f} meV at 4 K, {300*kb:.1f} meV at 300 K")
eps_gate, breakdown = 3.5, 0.5
gate_field = field_holes / eps_gate
print(f"mean of the two gate fields {gate_field:.3f} V/nm, permittivity {eps_gate:.1f}; "
      f"rough breakdown {breakdown:.1f} V/nm")
print(f"U at breakdown without holes "
      f"{breakdown*eps_gate*layer_distance/eps_layer*1e3:.0f} meV")
barrier, barrier_mass = 2.0, 0.5
exponent = (4 * np.sqrt(2 * barrier_mass * sc.m_e) * (barrier * sc.e)**1.5
            / (3 * sc.hbar * sc.e * gate_field * 1e9))
print(f"tunnelling exponent at that mean field {exponent:.1f} for triangular barrier "
      f"{barrier:.1f} eV, mass {barrier_mass:.1f} m_e")
print("all good")
```

It prints:

```
twist 4.0 deg, lattice 0.33 nm, mass 0.45 m_e
V 4.0 meV, psi 6.0 deg, w 18.0 meV
moire period 4.728 nm, cell area 19.36 nm^2
hbar^2/2m 84.67 meV nm^2, |kappa| 0.8860 1/nm
K 66.46 meV, h 29.25 meV
layer distance 0.70 nm, layer permittivity 7.0
U meV | D/eps0 V/nm | |t| meV | phi deg | tau phase full, few deg | gap meV | P | overlap
   0 | 0.00 | 3.333 | 180.00 | 180.00, 180.00 | 29.86 | -0.000 | 0.837
  10 | 0.10 | 3.405 | 166.99 | 170.85, 170.64 | 29.55 | 0.142 | 0.820
  20 | 0.20 | 3.601 | 155.45 | 162.13, 161.68 | 28.69 | 0.278 | 0.804
  30 | 0.30 | 3.872 | 146.14 | 154.18, 153.48 | 27.51 | 0.402 | 0.789
  40 | 0.40 | 4.168 | 139.07 | 147.25, 146.31 | 25.00 | 0.510 | 0.776
  60 | 0.60 | 4.703 | 130.19 | 136.78, 135.44 | 21.23 | 0.677 | 0.745
  90 | 0.90 | 5.229 | 124.34 | 128.14, 126.62 | 17.71 | 0.821 | 0.709
 120 | 1.20 | 5.507 | 122.14 | 124.32, 122.91 | 15.62 | 0.891 | 0.679
 240 | 2.40 | 5.851 | 120.35 | 120.83, 119.93 | 12.13 | 0.969 | 0.617
U=0 energies at gamma, kappa: full -19.58, 15.45 meV; few-wave -22.50, 13.50 meV
U=0 bandwidth on mesh 35.03 meV
initial fall of tau phase: formula 0.943, full 0.922 deg/meV; of phi 1.329 deg/meV
phi=150 deg at U 25.54 meV (few-wave tau: 34.66 meV)
unscreened D/eps0 there 0.255 V/nm = 2.55 MV/cm
there |t(a)| 3.745, |t(sqrt3 a)| 0.333, |t(2a)| 0.457 meV
there phase t(2a) 128.53 deg, flux 3phi 450.0 deg, P 0.348
real-space t(a): 3.745 meV, 150.00 deg
orbital: distance of centre from MM 0.0000 nm, rms radius 2.018 nm
counterexample V 20 meV, psi 108 deg, w 24 meV: Chern 1, gap 25.62 meV
counterexample trial overlap at gamma 5.7e-09
one hole per cell, all in one valley: density 5.17e+12 cm^-2, screening of U 16.3 meV
D/eps0 for phi=150 deg with that screening 0.418 V/nm = 4.18 MV/cm
Coulomb energy at one period, permittivity 5: 60.9 meV
heterostrain 0.3 %, Poisson ratio 0.2: |t| 3.95, 3.54, 3.74 meV
heterostrain: phi 149.2, 151.0, 150.0 deg
leading nonparabolic change of energy K, gap 1.7 eV: 2.60 meV
thermal energy: 0.345 meV at 4 K, 25.9 meV at 300 K
mean of the two gate fields 0.119 V/nm, permittivity 3.5; rough breakdown 0.5 V/nm
U at breakdown without holes 175 meV
tunnelling exponent at that mean field 114.4 for triangular barrier 2.0 eV, mass 0.5 m_e
all good
```
